# One-index transformation and direct Hessian–vector products in MCSCF theory

## Problem

The energy of a multiconfigurational self-consistent field (MCSCF) state depends on orbital rotation parameters and on configuration interaction (CI) coefficients. Show that the commutator of the rotation generator with the Hamiltonian is again a Hamiltonian, and express the product of the energy Hessian with a trial vector through gradient formulas.

- **(a)** Derive the result by operator algebra.
- **(b)** Derive it again by differentiating the energy as a function of the orbitals.
- **(c)** State what each route assumes, and specialise to a complete active space.
- **(d)** Apply the result to a model of an iron impurity in silicon with a 3d4s active space.

## Conventions

**Hamiltonian.** Take $M$ real orthonormal spatial orbitals $\phi_p$. The indexes $o,p,q,r,s,t$ run over all of them, and $\mu,\nu$ label spin. Without the constant nuclear repulsion,

$$
\hat H=\sum_{pq}h_{pq}E_{pq}+\frac12\sum_{pqrs}g_{pqrs}\,e_{pqrs},\tag{1}
$$

where $E_{pq}=\sum_\mu a^\dagger_{p\mu}a_{q\mu}$ and $e_{pqrs}=\sum_{\mu\nu}a^\dagger_{p\mu}a^\dagger_{r\nu}a_{s\nu}a_{q\mu}$. In $g_{pqrs}=(pq|rs)$ the first pair of orbitals belongs to one electron and the second pair to the other. The integrals are real, with

$$
h_{pq}=h_{qp},\qquad g_{pqrs}=g_{qprs}=g_{pqsr}=g_{rspq}.\tag{2}
$$

**States.** The CI space is spanned by a fixed list of orthonormal configurations $|I\rangle$, each a determinant or a real combination of determinants. The current state $|0\rangle=\sum_IC_I|I\rangle$ has real coefficients with $C^TC=1$. Write $\mathbf H$ for the matrix $\langle I|\hat H|J\rangle$, $E_0=C^T\mathbf HC$ for the current energy and $P=1-CC^T$ for the projector orthogonal to $C$. A CI displacement $|c\rangle=\sum_Ic_I|I\rangle$ is real and obeys $C^Tc=0$. An orbital displacement is a real antisymmetric matrix $\kappa$. The displaced state is

$$
|\kappa,c\rangle=e^{-\hat\kappa}\,\frac{|0\rangle+|c\rangle}{\sqrt{1+c^Tc}},\qquad
\hat\kappa=\sum_{pq}\kappa_{pq}E_{pq}=\sum_{p>q}\kappa_{pq}E^-_{pq},\tag{3}
$$

with $E^-_{pq}=E_{pq}-E_{qp}$. The anticommutation relations give

$$
[\hat\kappa,a^\dagger_{p\mu}]=\sum_o\kappa_{op}a^\dagger_{o\mu},\qquad
[\hat\kappa,a_{p\mu}]=\sum_o\kappa_{op}a_{o\mu}.\tag{4}
$$

Hence $e^{-\hat\kappa}a^\dagger_{p\mu}e^{\hat\kappa}=\sum_o(e^{-\kappa})_{op}a^\dagger_{o\mu}$. Since $e^{-\hat\kappa}$ leaves the vacuum unchanged, it turns any determinant into the same determinant of the rotated orbitals

$$
\tilde\phi_p=\sum_oU_{po}\phi_o,\qquad U=e^{\kappa}.\tag{5}
$$

Route (a) starts from the form (3), and route (b) from the form (5).

**Scalar product.** For antisymmetric matrices define the scalar product below; the second identity follows from the cyclic property of the trace:

$$
\kappa\cdot\lambda=\sum_{p>q}\kappa_{pq}\lambda_{pq}=-\tfrac12\operatorname{tr}(\kappa\lambda),\qquad
G\cdot[\kappa,\lambda]=[G,\kappa]\cdot\lambda.\tag{6}
$$

The gradient of $E(\kappa,c)=\langle\kappa,c|\hat H|\kappa,c\rangle$ at the origin is written $(G,\gamma)$. The Hessian at the origin applied to a trial vector $(\kappa,c)$ is written $(\sigma^{\mathrm o},\sigma^{\mathrm c})$. Here $G$ and $\sigma^{\mathrm o}$ are antisymmetric matrices whose elements $p>q$ are the orbital components, while $\gamma$ and $\sigma^{\mathrm c}$ are CI vectors orthogonal to $C$.

**Densities.** The densities and the symmetrised transition densities are

$$
\begin{aligned}
D_{pq}&=\langle0|E_{pq}|0\rangle,&\bar D_{pq}&=\langle c|E_{pq}|0\rangle+\langle0|E_{pq}|c\rangle,\\
d_{pqrs}&=\langle0|e_{pqrs}|0\rangle,&\bar d_{pqrs}&=\langle c|e_{pqrs}|0\rangle+\langle0|e_{pqrs}|c\rangle.
\end{aligned}\tag{7}
$$

For any set of integrals and any set of densities define the generalised Fock matrix $F$ and the antisymmetric matrix $\mathcal G$ by

$$
F_{pq}=\sum_rD_{pr}h_{qr}+\sum_{rst}d_{prst}\,g_{qrst},\qquad
\mathcal G[h,g;D,d]=2\,(F-F^T).\tag{8}
$$

The matrix $\mathcal G$ is linear in the integrals and linear in the densities.

## Result to be derived

The commutator $\hat H^\kappa=[\hat\kappa,\hat H]$ has the form (1), with the **one-index transformed integrals**

$$
h^\kappa_{pq}=\sum_o\left(\kappa_{po}h_{oq}+\kappa_{qo}h_{po}\right),\tag{9}
$$

$$
g^\kappa_{pqrs}=\sum_o\left(\kappa_{po}g_{oqrs}+\kappa_{qo}g_{pors}+\kappa_{ro}g_{pqos}+\kappa_{so}g_{pqro}\right).\tag{10}
$$

The gradient is

$$
G=\mathcal G[h,g;D,d],\qquad\gamma=2P\mathbf HC.\tag{11}
$$

With $\mathbf H^\kappa$ the CI matrix of $\hat H^\kappa$, the Hessian–vector product is

$$
\sigma^{\mathrm o}=\mathcal G[h^\kappa,g^\kappa;D,d]+\tfrac12[G,\kappa]+\mathcal G[h,g;\bar D,\bar d],\tag{12}
$$

$$
\sigma^{\mathrm c}=2P\mathbf H^\kappa C+2P(\mathbf H-E_0)\,c.\tag{13}
$$

On an orbital trial vector ($c=0$) the product is the orbital and CI gradient of $\hat H^\kappa$, plus a term linear in $G$. On a CI trial vector ($\kappa=0$) its orbital part is an orbital gradient with symmetrised transition densities, and its CI part is $2P(\mathbf H-E_0)c$.

## Solution (a): operator algebra

### Step 1. The commutator is a Hamiltonian

A commutator acts on a product one factor at a time. By (4), each factor has its index replaced and nothing else changes:

$$
\begin{aligned}
[\hat\kappa,E_{pq}]&=\sum_o\left(\kappa_{op}E_{oq}+\kappa_{oq}E_{po}\right),\\
[\hat\kappa,e_{pqrs}]&=\sum_o\left(\kappa_{op}e_{oqrs}+\kappa_{oq}e_{pors}+\kappa_{or}e_{pqos}+\kappa_{os}e_{pqro}\right).
\end{aligned}\tag{14}
$$

Multiply by the integrals and sum. In each term exchange the name $o$ with the name of the index it replaced. For example,

$$
\sum_{pqo}h_{pq}\kappa_{op}E_{oq}=\sum_{pq}\Big(\sum_o\kappa_{po}h_{oq}\Big)E_{pq}.
$$

The two one-electron terms give (9), and the four two-electron terms give (10).

The transformed integrals keep the symmetries (2). Exchanging $p$ and $q$ interchanges the first two terms of (9) and of (10) and leaves the other terms unchanged. Exchanging the pairs $pq$ and $rs$ interchanges the first two terms of (10) with the last two. Thus $\hat H^\kappa$ is real and Hermitian, and any formula derived from (1) and (2) holds for it as well.

Multiplying the first line of (14) by an antisymmetric $\lambda_{pq}$ and summing shows also that $[\hat\kappa,\hat\lambda]$ is the generator belonging to the matrix $[\kappa,\lambda]$.

### Step 2. Matrix elements of a single commutator

Move an annihilator through (1). The two contractions with the creators of the two-electron term are equal because $g_{pqrs}=g_{rspq}$, and they cancel the factor $\tfrac12$:

$$
[a_{q\mu},\hat H]=\sum_rh_{qr}a_{r\mu}+\sum_{rst}g_{qrst}\sum_\nu a^\dagger_{s\nu}a_{t\nu}a_{r\mu}.\tag{15}
$$

Multiply from the left by $a^\dagger_{p\mu}$ and sum over spin to define

$$
\hat F_{pq}=\sum_\mu a^\dagger_{p\mu}[a_{q\mu},\hat H]=\sum_rh_{qr}E_{pr}+\sum_{rst}g_{qrst}\,e_{prst}.\tag{16}
$$

Its adjoint with the indexes exchanged is $\hat F_{qp}^\dagger=-\sum_\mu[a^\dagger_{p\mu},\hat H]a_{q\mu}$. Therefore $[E_{pq},\hat H]=\hat F_{pq}-\hat F^\dagger_{qp}$, and

$$
[E^-_{pq},\hat H]=\big(\hat F_{pq}+\hat F_{pq}^\dagger\big)-\big(\hat F_{qp}+\hat F_{qp}^\dagger\big).
$$

In the real state $|0\rangle$ the operators $\hat F_{pq}$ and $\hat F^\dagger_{pq}$ have the same expectation value, which is $F_{pq}$ of (8). For any antisymmetric $\lambda$ it follows that

$$
\langle0|[\hat\lambda,\hat H]|0\rangle=\lambda\cdot\mathcal G[h,g;D,d].\tag{17}
$$

Between the real states $|c\rangle$ and $|0\rangle$ we have $\langle c|\hat F_{pq}^\dagger|0\rangle=\langle0|\hat F_{pq}|c\rangle$. Adding the two orders produces the barred densities of (7):

$$
\langle c|[\hat\lambda,\hat H]|0\rangle+\langle0|[\hat\lambda,\hat H]|c\rangle=\lambda\cdot\mathcal G[h,g;\bar D,\bar d].\tag{18}
$$

### Step 3. The energy through second order

The generator is anti-Hermitian, so the energy of (3) contains $e^{\hat\kappa}\hat He^{-\hat\kappa}$. The Baker–Campbell–Hausdorff expansion gives

$$
e^{\hat\kappa}\hat He^{-\hat\kappa}=\hat H+[\hat\kappa,\hat H]+\tfrac12[\hat\kappa,[\hat\kappa,\hat H]]+\dots
$$

The normalisation contributes $(1+c^Tc)^{-1}=1-c^Tc+\dots$ Collecting the terms of first and second order in $(\kappa,c)$,

$$
E^{(1)}=\langle0|[\hat\kappa,\hat H]|0\rangle+2\langle c|\hat H|0\rangle,\tag{19}
$$

$$
\begin{aligned}
E^{(2)}={}&\tfrac12\langle0|[\hat\kappa,[\hat\kappa,\hat H]]|0\rangle+\langle c|[\hat\kappa,\hat H]|0\rangle\\
&+\langle0|[\hat\kappa,\hat H]|c\rangle+\langle c|\hat H-E_0|c\rangle.
\end{aligned}\tag{20}
$$

By (17) and $c=Pc$, equation (19) reads $E^{(1)}=\kappa\cdot\mathcal G[h,g;D,d]+c^T(2P\mathbf HC)$. This proves (11).

### Step 4. From the quadratic form to the product

The term $E^{(2)}$ is one half of the quadratic form of the Hessian, which is symmetric. For a second vector $(\lambda,b)$ with $C^Tb=0$, the coefficient of $\epsilon$ in $E^{(2)}(\kappa+\epsilon\lambda,\,c+\epsilon b)$ is therefore the scalar product of $(\lambda,b)$ with the Hessian applied to $(\kappa,c)$:

$$
\begin{aligned}
\lambda\cdot\sigma^{\mathrm o}+b^T\sigma^{\mathrm c}={}&\tfrac12\langle0|[\hat\lambda,[\hat\kappa,\hat H]]+[\hat\kappa,[\hat\lambda,\hat H]]|0\rangle\\
&+\langle c|[\hat\lambda,\hat H]|0\rangle+\langle0|[\hat\lambda,\hat H]|c\rangle\\
&+2\langle b|\hat H^\kappa|0\rangle+2\langle b|\hat H-E_0|c\rangle.
\end{aligned}\tag{21}
$$

The last line uses the fact that $\hat H$ and $\hat H^\kappa$ are real and Hermitian.

### Step 5. Reordering the double commutator

The Jacobi identity moves $\hat\kappa$ next to $\hat H$:

$$
[\hat\kappa,[\hat\lambda,\hat H]]=[\hat\lambda,[\hat\kappa,\hat H]]+[[\hat\kappa,\hat\lambda],\hat H].\tag{22}
$$

The first line of (21) becomes

$$
\langle0|[\hat\lambda,\hat H^\kappa]|0\rangle+\tfrac12\langle0|[[\hat\kappa,\hat\lambda],\hat H]|0\rangle.
$$

By Step 1, equation (17) applies to $\hat H^\kappa$, so the first term is $\lambda\cdot\mathcal G[h^\kappa,g^\kappa;D,d]$. The second term is (17) with the generator of $[\kappa,\lambda]$. It equals $\tfrac12G\cdot[\kappa,\lambda]$, which by (6) is $\tfrac12[G,\kappa]\cdot\lambda$.

The second line of (21) is (18). The third line is $b^T\big(2\mathbf H^\kappa C+2(\mathbf H-E_0)c\big)$. Since $\lambda$ is an arbitrary antisymmetric matrix, its coefficient is $\sigma^{\mathrm o}$, which gives (12). Since $b$ is an arbitrary vector orthogonal to $C$, its coefficient projected with $P$ is $\sigma^{\mathrm c}$, which gives (13). ∎

## Solution (b): differentiating the gradient along a line

This route finds the gradient at a finite displacement by matrix calculus. By the chain rule, the derivative of that gradient along the line $(\tau\kappa,\tau c)$ at $\tau=0$ is the Hessian applied to $(\kappa,c)$.

### Step 1. The energy as a function of the orbitals

By the Slater–Condon rules, the Hamiltonian matrix between configurations built from the orthonormal orbitals (5) is

$$
\tilde H_{IJ}=\sum_{pq}\tilde h_{pq}A^{IJ}_{pq}+\frac12\sum_{pqrs}\tilde g_{pqrs}A^{IJ}_{pqrs}.\tag{23}
$$

The coupling coefficients $A^{IJ}_{pq}=\langle I|E_{pq}|J\rangle$ and $A^{IJ}_{pqrs}=\langle I|e_{pqrs}|J\rangle$ are fixed by the occupations and spin couplings and do not depend on $U$. An integral is linear in each of its orbitals, so

$$
\begin{aligned}
\tilde h_{pq}&=\sum_{p'q'}U_{pp'}U_{qq'}\,h_{p'q'},\\
\tilde g_{pqrs}&=\sum_{p'q'r's'}U_{pp'}U_{qq'}U_{rr'}U_{ss'}\,g_{p'q'r's'}.
\end{aligned}\tag{24}
$$

With $X=C+c$ the energy is

$$
E=\frac{X^T\tilde{\mathbf H}X}{X^TX}=\sum_{pq}\tilde D_{pq}\tilde h_{pq}+\frac12\sum_{pqrs}\tilde d_{pqrs}\,\tilde g_{pqrs},\tag{25}
$$

where $\tilde D_{pq}=\sum_{IJ}X_IX_JA^{IJ}_{pq}/X^TX$, and $\tilde d$ is formed in the same way from $A^{IJ}_{pqrs}$. The integrals carry the whole dependence on $\kappa$, and the densities carry the whole dependence on $c$. Because $X$ and the coupling coefficients are real,

$$
\tilde D_{pq}=\tilde D_{qp},\qquad\tilde d_{pqrs}=\tilde d_{rspq}=\tilde d_{qpsr}.
$$

### Step 2. Variation of the integrals

Write a first-order change of $U$ as $\delta U=\Omega U$. Varying $UU^T=1$ gives $\Omega+\Omega^T=0$. Each orbital changes by $\delta\tilde\phi_p=\sum_o\Omega_{po}\tilde\phi_o$, and the product rule applied to (24) yields one term for each orbital index:

$$
\begin{aligned}
\delta\tilde h_{pq}&=\sum_o\big(\Omega_{po}\tilde h_{oq}+\Omega_{qo}\tilde h_{po}\big),\\
\delta\tilde g_{pqrs}&=\sum_o\big(\Omega_{po}\tilde g_{oqrs}+\Omega_{qo}\tilde g_{pors}+\Omega_{ro}\tilde g_{pqos}+\Omega_{so}\tilde g_{pqro}\big).
\end{aligned}\tag{26}
$$

On the line $U=e^{\tau\kappa}$ we have $\Omega=\kappa\,\delta\tau$. The derivatives of the integrals at $\tau=0$ are thus $h^\kappa$ and $g^\kappa$ of (9) and (10).

By (5), the matrix element of $e^{\tau\hat\kappa}\hat He^{-\tau\hat\kappa}$ between any two determinants of the original orbitals equals that of $\hat H$ between the rotated determinants. This operator is therefore (1) with the integrals $\tilde h$ and $\tilde g$. Differentiating both descriptions at $\tau=0$ identifies $[\hat\kappa,\hat H]$ with the Hamiltonian whose integrals are (9) and (10).

### Step 3. Variation of the energy at fixed CI coefficients

Insert (26) into (25). The two one-electron terms are equal because $\tilde D$ and $\tilde h$ are symmetric. The second two-electron term becomes the first under the renaming $p\leftrightarrow q$, $r\leftrightarrow s$. The third and fourth become the first and second under the exchange of the pairs $pq$ and $rs$. All four are equal, and

$$
\delta E=2\sum_{po}\Omega_{po}\Big(\sum_q\tilde D_{pq}\tilde h_{oq}+\sum_{qrs}\tilde d_{pqrs}\,\tilde g_{oqrs}\Big).
$$

The bracket is the element $\tilde F_{po}$ of the matrix (8) built from the quantities with tildes. Combining the terms $(p,o)$ and $(o,p)$,

$$
\delta E=\tilde G\cdot\Omega,\qquad\tilde G=\mathcal G[\tilde h,\tilde g;\tilde D,\tilde d].\tag{27}
$$

### Step 4. The orbital gradient at finite displacement

The independent variable is $\kappa$, so $\Omega$ has to be expressed through $\delta\kappa$. Let $Y(\theta)=e^{\theta(\kappa+\delta\kappa)}e^{-\theta\kappa}$. Then $Y(0)=1$ and, to first order in $\delta\kappa$, $Y(1)=1+\Omega$. Differentiation gives

$$
\frac{dY}{d\theta}=e^{\theta(\kappa+\delta\kappa)}\,\delta\kappa\,e^{-\theta\kappa}.
$$

Integrating from 0 to 1 and keeping the first order,

$$
\Omega=\int_0^1e^{\theta\kappa}\,\delta\kappa\,e^{-\theta\kappa}\,d\theta.\tag{28}
$$

Insert this into (27) and use the trace form of the scalar product to move the exponentials onto $\tilde G$. The result is $\delta E=\Gamma\cdot\delta\kappa$, with the orbital gradient

$$
\Gamma(\kappa,c)=\int_0^1e^{-\theta\kappa}\,\tilde G\,e^{\theta\kappa}\,d\theta.\tag{29}
$$

### Step 5. The CI gradient at finite displacement

The quotient rule applied to (25) at fixed $\kappa$ gives $\delta E=2\,\delta c^T(\tilde{\mathbf H}-E)X/X^TX$. Since $\delta c=P\,\delta c$, the CI gradient is

$$
\tilde\gamma(\kappa,c)=\frac{2P(\tilde{\mathbf H}-E)(C+c)}{1+c^Tc}.\tag{30}
$$

At the origin, where $PC=0$ removes the term in $E$, equations (29) and (30) reduce to (11).

### Step 6. Differentiation along the line

Replace $(\kappa,c)$ by $(\tau\kappa,\tau c)$. The norm $X^TX=1+\tau^2c^Tc$ has no linear term, while

$$
X_IX_J=C_IC_J+\tau\,(c_IC_J+C_Ic_J)+O(\tau^2).
$$

The derivatives of the densities at $\tau=0$ are therefore $\bar D$ and $\bar d$. By Step 2 the derivatives of the integrals are $h^\kappa$ and $g^\kappa$. As $\mathcal G$ is linear in each of the two sets,

$$
\tilde G=G+\tau\,\mathcal G[h^\kappa,g^\kappa;D,d]+\tau\,\mathcal G[h,g;\bar D,\bar d]+O(\tau^2).
$$

The integrand of (29) is

$$
e^{-\theta\tau\kappa}\,\tilde G\,e^{\theta\tau\kappa}=\tilde G+\theta\tau\,[G,\kappa]+O(\tau^2).
$$

With $\int_0^1\theta\,d\theta=\tfrac12$, the coefficient of $\tau$ in $\Gamma$ is (12).

In (30) put $\tilde{\mathbf H}=\mathbf H+\tau\mathbf H^\kappa+O(\tau^2)$ and $E=E_0+\tau E'+O(\tau^2)$. The coefficient of $\tau$ is

$$
2P\big(\mathbf H^\kappa C+(\mathbf H-E_0)c-E'C\big).
$$

The last term vanishes because $PC=0$, and the rest is (13). ∎

## Solution (c): what each route assumes

### Premises of both routes

1. The orbitals are real and orthonormal, and they are rotated among themselves within a fixed finite space.
2. The Hamiltonian is spin-free, consists of one- and two-electron terms, and has the symmetries (2).
3. The list of configurations is fixed. The coefficients are real, with $C^TC=1$ and $C^Tc=0$.
4. The coordinates are those of (3), and the Hessian is taken at their origin.

Neither route sets $G$ or $\gamma$ to zero, and neither requires a complete active space. Equations (12) and (13) therefore hold at non-stationary points and for any list of configurations.

### Premises of route (a)

This route uses the anticommutation relations, through which the commutator of a generator with a Hamiltonian is a Hamiltonian and the commutator of two generators is a generator. It uses the Baker–Campbell–Hausdorff series, which converges because the Fock space is finite-dimensional. The symmetry of the Hessian enters as a premise in (21). The term $\tfrac12[G,\kappa]$ arises from reordering the symmetrised double commutator with the Jacobi identity.

### Premises of route (b)

This route uses the Slater–Condon rules for orthonormal orbitals, with coupling coefficients independent of the orbitals, and the linearity of the integrals in each orbital. It needs $E$ to be twice continuously differentiable, which holds because the matrix exponential is analytic and $1+c^Tc\ge1$. The term $\tfrac12[G,\kappa]$ arises from the difference between $\Omega$ and $\delta\kappa$ in (28). The route also gives the gradient at finite displacement, (29) and (30).

### The gradient term and the symmetry of the Hessian

Taking the expectation value of (22) and using (17),

$$
\lambda\cdot\mathcal G[h^\kappa,g^\kappa;D,d]-\kappa\cdot\mathcal G[h^\lambda,g^\lambda;D,d]=-\,G\cdot[\kappa,\lambda].\tag{31}
$$

The first term of (12) alone is thus an unsymmetric map whenever $G\cdot[\kappa,\lambda]\ne0$ for some pair of trial vectors. By (6), the term $\tfrac12[G,\kappa]$ adds $+G\cdot[\kappa,\lambda]$ to the same difference, and the sum is symmetric.

### Complete active space

Let the inactive orbitals be doubly occupied and the virtual orbitals empty in every configuration. Let the list contain all configurations of the active electrons in the active orbitals with the chosen total spin and spin projection.

If $p$ and $q$ are both inactive or both virtual, then $E^-_{pq}|0\rangle=0$ and $G_{pq}=0$. If $v$ and $w$ are both active, $E^-_{vw}|0\rangle$ lies in the CI space. Its coefficient vector $u$ is orthogonal to $C$, because $E^-_{vw}$ is real and anti-Hermitian. Equation (17) then gives

$$
G_{vw}=-2u^T\mathbf HC=-u^T\gamma.\tag{32}
$$

These three kinds of rotation leave the state unchanged or duplicate a CI displacement. They are redundant and are omitted from the trial vector, and (12) is read off for the remaining pairs. The matrix $G$ inside $[G,\kappa]$ must nevertheless include the active–active block (32). If $\gamma$ and the non-redundant elements of $G$ all vanish, then $G=0$ and the commutator drops out.

The densities vanish when any index is virtual. Equation (8) therefore needs $g^\kappa_{qrst}$ with $r,s,t$ inactive or active, and $\mathbf H^\kappa$ needs these integrals with $q$ inactive or active as well. By (10), no original integral with three or four virtual indexes enters the product.

## Solution (d): a model iron impurity in silicon

### Size of the problem

Assume a model with $N=$ 8 active electrons in $n_a=$ 6 active orbitals (five 3d and one 4s) and total spin $S=$ 1. Assume also $n_i=$ 100 inactive and $n_v=$ 400 virtual orbitals for the impurity and its silicon neighbours, with no spatial symmetry imposed. Weyl's dimension formula gives

$$
\frac{2S+1}{n_a+1}\binom{n_a+1}{N/2-S}\binom{n_a+1}{N/2+S+1}
$$

configurations, here 105, and the number of CI parameters is one less. There are $n_in_a+n_in_v+n_an_v=$ 43000 non-redundant rotations. The Hessian has 9.29 × 10⁸ elements on and below its diagonal, whereas (12) and (13) deliver the 43104 components of a product without forming any of those elements.

### A reduced model worked in full

Keep two electrons in a singlet state and three orbitals. The active orbitals $\phi_1$ and $\phi_2$ stand for one 3d orbital and the 4s orbital, and $\phi_3$ is virtual. Assume the factorised form $g_{pqrs}=B_{pq}B_{rs}$, which satisfies (2), and the following assumed values, with all energies in an arbitrary model unit:

$$
h=\begin{pmatrix}−3&0.2&0.3\\ 0.2&−2&0.4\\ 0.3&0.4&−1\end{pmatrix},\qquad
B=\begin{pmatrix}1&0.2&0.1\\ 0.2&0.8&0.3\\ 0.1&0.3&0.6\end{pmatrix}.
$$

A singlet has the spatial function $\sum_{pr}\Psi_{pr}\phi_p(\mathbf r_1)\phi_r(\mathbf r_2)$ with a symmetric matrix $\Psi$. The overlap of two such states is the trace of the product of their matrices. Take the current state $\Psi=\operatorname{diag}(\tfrac45,-\tfrac35,0)$. Its orthogonal complement in the CI space is spanned by $Q_1$, whose non-zero elements are $(Q_1)_{12}=(Q_1)_{21}=1/\sqrt2$, and by $Q_2=\operatorname{diag}(\tfrac35,\tfrac45,0)$.

The densities are $D=2\Psi^2$ and $d_{pqrs}=2\Psi_{pr}\Psi_{qs}$. The Hamiltonian maps $\Psi$ to $h\Psi+\Psi h+B\Psi B$, and (8) becomes

$$
F=2\Psi^2h+2\Psi B\Psi B.
$$

This gives $E_0=$ -4.4480 and the orbital gradient $G_{31}=$ -0.9088, $G_{32}=$ -0.8832, $G_{21}=$ -0.5824. The CI gradient has the components 0.2942 along $Q_1$ and -1.5520 along $Q_2$, so the state is not stationary.

For comparison, the Hessian is also formed directly by differentiating (25) twice with respect to $\kappa_{31}$, $\kappa_{32}$ and the two CI parameters. The expansion $U=1+\kappa+\tfrac12\kappa^2+\dots$ fixes these derivatives at the origin.

**CI trial vector.** Take $Z=c_1Q_1+c_2Q_2$ with $c_1=$ 0.3 and $c_2=$ 0.2. The transition densities are $\bar D=2(Z\Psi+\Psi Z)$ and $\bar d_{pqrs}=2(Z_{pr}\Psi_{qs}+\Psi_{pr}Z_{qs})$. Their Fock matrix is

$$
\bar F=\bar Dh+2ZB\Psi B+2\Psi BZB.
$$

The orbital part of the product is $2(\bar F-\bar F^T)$. The CI components are $2\operatorname{tr}\big[Q_k(hZ+Zh+BZB-E_0Z)\big]$ for $k=1,2$.

| Component | From (12) and (13) | Hessian formed directly |
|---|---|---|
| rotation 31 | -0.49713 | -0.49713 |
| rotation 32 | 0.47007 | 0.47007 |
| $Q_1$ | 0.47148 | 0.47148 |
| $Q_2$ | 0.66242 | 0.66242 |

**Orbital trial vector.** Take $\kappa_{31}=$ 0.2 and $\kappa_{32}=$ −0.3, with $\kappa_{21}=0$. Equations (9) and (10) give $h^\kappa=[\kappa,h]$ and $g^\kappa_{pqrs}=B^\kappa_{pq}B_{rs}+B_{pq}B^\kappa_{rs}$, where $B^\kappa=[\kappa,B]$. The Fock matrix of the transformed Hamiltonian is

$$
F^\kappa=2\Psi^2h^\kappa+2\Psi B^\kappa\Psi B+2\Psi B\Psi B^\kappa.
$$

The CI components are $2\operatorname{tr}\big[Q_k(h^\kappa\Psi+\Psi h^\kappa+B^\kappa\Psi B+B\Psi B^\kappa)\big]$.

| Component | Gradient of $\hat H^\kappa$ | $\tfrac12[G,\kappa]$ | Sum | Hessian formed directly |
|---|---|---|---|---|
| rotation 31 | 1.11168 | -0.08736 | 1.02432 | 1.02432 |
| rotation 32 | -0.54240 | -0.05824 | -0.60064 | -0.60064 |
| $Q_1$ | -0.10069 | none | -0.10069 | -0.10069 |
| $Q_2$ | -1.05120 | none | -1.05120 | -1.05120 |

Multiplying out the commutator in this model gives

$$
\tfrac12[G,\kappa]_{31}=-\tfrac12\kappa_{32}G_{21},\qquad\tfrac12[G,\kappa]_{32}=\tfrac12\kappa_{31}G_{21}.
$$

Both entries come from the gradient element $G_{21}$ of the redundant active–active rotation. By (32), they vanish when the CI gradient is zero.